# Dividing Samples Between Two Test Fields for Lifetime Extrapolation: a program that tests the result

```python
"""
Result under test: ln(lifetime) has a mean linear in field and equal scatter.
N samples are divided between two fixed test fields. The variance of the fitted
mean log life at the use field is least when each sample number is inversely
proportional to the distance of its test field from the use field.

Symbols: d_low, d_high = distances of the test fields from the use field;
share = fraction of samples at the lower test field; shape = Weibull shape;
eta = Weibull characteristic life; z = shape * ln(t_quantile / eta).
Fields are in MV/cm, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

EULER = np.euler_gamma


def fit_variance(x_use, x_low, x_high, n_low, n_high):
    """Variance at x_use of a least-squares line, for unit scatter."""
    x = np.r_[np.full(n_low, x_low), np.full(n_high, x_high)]
    design = np.column_stack([np.ones(len(x)), x])
    target = np.array([1.0, x_use])
    return target @ np.linalg.solve(design.T @ design, target)


def derived_variance(d_low, d_high, gap, n_low, n_high):
    return (d_high**2 / n_low + d_low**2 / n_high) / gap**2


def loss_ratio(share, best):
    return 1 + (share - best)**2 / (share * (1 - share))


def unit_information(z_stop=4.0):
    """Fisher information of one Weibull log life for (location, scale),
    in units of 1/scale^2, with observation stopped at z_stop.
    The default leaves a survivor probability below 1e-20."""
    nodes, weights = np.polynomial.legendre.leggauss(400)
    low, high = -40.0, min(z_stop, 4.0)
    z = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    weight = 0.5 * (high - low) * weights * np.exp(z - np.exp(z))
    score = np.array([np.exp(z) - 1, z * (np.exp(z) - 1) - 1])
    info = (score * weight) @ score.T
    score_stop = np.exp(high) * np.array([1.0, high])
    return info + np.exp(-np.exp(high)) * np.outer(score_stop, score_stop)


def ml_variance(share, d_low, d_high, info_low, info_high, z):
    """Large-sample N * variance / scale^2 of a log quantile at the use field."""
    total = np.zeros((3, 3))
    for part, d, info in ((share, d_low, info_low),
                          (1 - share, d_high, info_high)):
        jac = np.array([[1.0, d, 0.0], [0.0, 0.0, 1.0]])
        total += part * jac.T @ info @ jac
    target = np.array([1.0, 0.0, z])
    return target @ np.linalg.solve(total, target)


def location_variance(share, d_low, d_high, info_low, info_high):
    """As above for the location alone, with the scale known."""
    total = np.zeros((2, 2))
    for part, d, info in ((share, d_low, info_low),
                          (1 - share, d_high, info_high)):
        total += part * info * np.outer([1.0, d], [1.0, d])
    return np.linalg.inv(total)[0, 0]


def best_share_of(function):
    found = minimize_scalar(function, bounds=(0.01, 0.99), method="bounded",
                            options={"xatol": 1e-9})
    return found.x


# ---- every integer division, in extrapolation and interpolation ----
cases = [(1.0, 4.0, 6.0, 64), (1.0, 3.0, 5.0, 60), (4.5, 4.0, 6.0, 40),
         (0.7, 3.3, 5.9, 47), (2.0, 2.5, 7.1, 53)]
for use, low, high, number in cases:
    da, db, gap = abs(low - use), abs(high - use), high - low
    ideal_share = db / (da + db)
    minimum = (da + db)**2 / (number * gap**2)
    values = []
    for n in range(1, number):
        direct = fit_variance(use, low, high, n, number - n)
        values.append(direct)
        assert np.isclose(direct, derived_variance(da, db, gap, n, number - n),
                          rtol=1e-8)
        assert np.isclose(direct / minimum, loss_ratio(n / number, ideal_share),
                          rtol=1e-8)
    winner = 1 + int(np.argmin(values))
    assert abs(winner - number * ideal_share) < 1
    if use > low:
        assert np.isclose(minimum, 1 / number)

# ---- worked example: rough regime of a low-k dielectric between copper lines ----
E_use, E_low, E_high = 1.0, 4.0, 6.0
slope, shape, N = 4.5, 1.6, 64
eta_high = 100.0
d_low, d_high, gap = E_low - E_use, E_high - E_use, E_high - E_low
eta_low = eta_high * np.exp(slope * gap)
eta_use = eta_high * np.exp(slope * d_high)
scatter = np.pi / (np.sqrt(6) * shape)
best = d_high / (d_low + d_high)
n_best = min(range(1, N),
             key=lambda n: fit_variance(E_use, E_low, E_high, n, N - n))
mean_log_use = np.log(eta_use) - EULER / shape

# ---- simulated complete experiments, each with its own fitted line ----
rng = np.random.default_rng(20)
runs = 40000
se, simulated = {}, {}
for n in (n_best, N // 2, N - n_best):
    fields = np.r_[np.full(n, E_low), np.full(N - n, E_high)]
    etas = np.r_[np.full(n, eta_low), np.full(N - n, eta_high)]
    logs = np.log(etas * rng.weibull(shape, (runs, N)))
    design = np.column_stack([np.ones(N), fields])
    coefficients = np.linalg.pinv(design) @ logs.T
    predicted = coefficients[0] + coefficients[1] * E_use
    se[n] = scatter * np.sqrt(derived_variance(d_low, d_high, gap, n, N - n))
    simulated[n] = predicted.std(ddof=1)
    # sampling error of a variance from 40000 runs is below one percent
    assert abs(simulated[n]**2 / se[n]**2 - 1) < 0.035
    assert abs(predicted.mean() - mean_log_use) < 5 * se[n] / np.sqrt(runs)
    if n == n_best:
        coverage = np.mean(abs(predicted - mean_log_use) < 1.96 * se[n])
        assert abs(coverage - 0.95) < 0.01
assert simulated[n_best] < simulated[N // 2] < simulated[N - n_best]

# ---- low quantile and larger area, complete data, unknown common shape ----
fail_fraction, area_ratio = 1e-3, 100.0
z_chip = np.log(-np.log1p(-fail_fraction)) - np.log(area_ratio)
full = unit_information()
for z in (-EULER, z_chip):
    found = best_share_of(
        lambda w: ml_variance(w, d_low, d_high, full, full, z))
    assert abs(found - best) < 1e-4
    for w in (0.2, 0.5, best):
        split = (derived_variance(d_low, d_high, gap, w, 1 - w)
                 + (z - 1 + EULER)**2 / (np.pi**2 / 6))
        assert np.isclose(
            ml_variance(w, d_low, d_high, full, full, z), split, rtol=1e-7)
location_part = derived_variance(d_low, d_high, gap, best, 1 - best)
shape_part = (z_chip - 1 + EULER)**2 / (np.pi**2 / 6)
se_chip = np.sqrt((location_part + shape_part) / N) / shape
se_chip_equal = np.sqrt(
    ml_variance(0.5, d_low, d_high, full, full, z_chip) / N) / shape
life_chip = eta_use * np.exp(z_chip / shape)

# ---- low-field test stopped early ----
stop_hours = 300.0
z_stop = shape * np.log(stop_hours * 3600 / eta_low)
stopped = unit_information(z_stop)
failed = 1 - np.exp(-np.exp(z_stop))
share_known = best_share_of(
    lambda w: location_variance(w, d_low, d_high, stopped[0, 0], full[0, 0]))
weight_low, weight_high = 1 / (d_low * np.sqrt(failed)), 1 / d_high
assert abs(share_known - weight_low / (weight_low + weight_high)) < 1e-4
censored = []
for z in (-EULER, z_chip):
    def variance_stopped(w, z=z):
        return ml_variance(w, d_low, d_high, stopped, full, z)
    w_found = best_share_of(variance_stopped)
    censored.append((w_found, variance_stopped(best) / variance_stopped(w_found)))

# ---- extra scatter from line-spacing variation ----
spacing_sd = 0.03
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
extra = []
for E in (E_low, E_high):
    log_shift = -slope * E / (1 + spacing_sd * nodes)
    sd = np.sqrt(weights @ log_shift**2 - (weights @ log_shift)**2)
    assert abs(sd / (slope * E * spacing_sd) - 1) < 0.01
    extra.append(sd)
s_low, s_high = np.hypot(scatter, extra)
share_scatter = best_share_of(
    lambda w: location_variance(w, d_low, d_high, 1 / s_low**2, 1 / s_high**2))
ratio = (s_low / d_low) / (s_high / d_high)
assert abs(share_scatter - ratio / (1 + ratio)) < 1e-4
loss_scatter = (
    location_variance(best, d_low, d_high, 1 / s_low**2, 1 / s_high**2)
    / location_variance(share_scatter, d_low, d_high,
                        1 / s_low**2, 1 / s_high**2))

# ---- square-root field law through the same two test points ----
r_use, r_low, r_high = np.sqrt([E_use, E_low, E_high])
root_slope = np.log(eta_low / eta_high) / (r_high - r_low)
log_eta_root = np.log(eta_low) + root_slope * (r_low - r_use)
root_bias = log_eta_root - np.log(eta_use)
share_root = (r_high - r_use) / (r_high - r_low + 2 * (r_low - r_use))
n_root = min(range(1, N),
             key=lambda n: fit_variance(r_use, r_low, r_high, n, N - n))
assert abs(n_root - N * share_root) < 1
loss_root = (fit_variance(r_use, r_low, r_high, n_best, N - n_best)
             / fit_variance(r_use, r_low, r_high, n_root, N - n_root))

# ---- use temperature below test temperature ----
activation_eV, T_test, T_use = 0.7, 398.0, 378.0
k_eV = constants.k / constants.e
temperature_shift = activation_eV / k_eV * (1 / T_use - 1 / T_test)

year = constants.Julian_year
print(f"use, lower, upper field: {E_use:.1f}, {E_low:.1f}, {E_high:.1f} MV/cm")
print(f"distances from use field: {d_low:.1f}, {d_high:.1f} MV/cm")
print(f"field acceleration: {slope:.1f} cm/MV")
print(f"Weibull shape: {shape:.1f}; total samples: {N}")
print(f"characteristic life at upper field: {eta_high:.0f} s")
print(f"characteristic life at lower field: {eta_low/3600:.1f} h")
print(f"characteristic life at use field: {eta_use/year:.0f} years")
print(f"exp(mean log life) at use field: {np.exp(mean_log_use)/year:.0f} years")
print(f"scatter of ln life: {scatter:.4f}")
print(f"best share at lower field: {best:.4f}")
print(f"best numbers, lower and upper field: {n_best}, {N-n_best}")
for n, name in ((n_best, "best"), (N // 2, "equal"), (N - n_best, "reversed")):
    print(f"{name} division {n}/{N-n}: standard error {se[n]:.4f}, "
          f"simulated {simulated[n]:.4f}")
    print(f"  variance / least variance: {se[n]**2/se[n_best]**2:.4f}")
    print(f"  95% factor in life, known scatter: {np.exp(1.96*se[n]):.3f}")
print(f"samples for same variance, equal division: "
      f"{N*se[N//2]**2/se[n_best]**2:.1f}")
print(f"simulated experiments per division: {runs}")
print(f"simulated coverage of 95% interval: {coverage:.4f}")
print("-- low quantile, larger area, large-sample maximum likelihood --")
print(f"failed fraction: {fail_fraction:.0e}; area ratio: {area_ratio:.0f}")
print(f"reduced quantile z: {z_chip:.3f}; life: {life_chip/year:.2f} years")
print(f"location part, shape part of N*var*shape^2: "
      f"{location_part:.3f}, {shape_part:.3f}")
print(f"standard error of ln life, best division: {se_chip:.4f}")
print(f"standard error of ln life, equal division: {se_chip_equal:.4f}")
print("-- lower-field test stopped early, large-sample variances --")
print(f"stop time: {stop_hours:.0f} h; expected failed fraction: {failed:.4f}")
print(f"best lower-field share, shape known: {share_known:.4f}")
for (w, loss), name in zip(censored, ("mean log life", "low quantile")):
    print(f"best share, shape unknown, {name}: {w:.4f}")
    print(f"  variance ratio if simple rule is kept: {loss:.4f}")
print("-- line-spacing variation --")
print(f"relative spacing deviation: {100*spacing_sd:.1f} %")
print(f"added scatter, lower and upper: {extra[0]:.3f}, {extra[1]:.3f}")
print(f"total scatter, lower and upper: {s_low:.3f}, {s_high:.3f}")
print(f"best lower-field share: {share_scatter:.4f}")
print(f"  variance ratio if simple rule is kept: {loss_scatter:.4f}")
print("-- square-root field law through both test points --")
print(f"ln life at use, minus linear-law value: {root_bias:.3f}")
print(f"same difference / least-squares standard error: {root_bias/se[n_best]:.1f}")
print(f"best lower-field share: {share_root:.4f}; best number: {n_root}")
print(f"  variance ratio if simple rule is kept: {loss_root:.4f}")
print("-- use temperature --")
print(f"test, use temperature: {T_test:.0f}, {T_use:.0f} K")
print(f"activation energy: {activation_eV:.1f} eV")
print(f"gain in ln life at use temperature: {temperature_shift:.3f}")
print("finished without a failed check")
```

Printed output:

```
use, lower, upper field: 1.0, 4.0, 6.0 MV/cm
distances from use field: 3.0, 5.0 MV/cm
field acceleration: 4.5 cm/MV
Weibull shape: 1.6; total samples: 64
characteristic life at upper field: 100 s
characteristic life at lower field: 225.1 h
characteristic life at use field: 18729 years
exp(mean log life) at use field: 13057 years
scatter of ln life: 0.8016
best share at lower field: 0.6250
best numbers, lower and upper field: 40, 24
best division 40/24: standard error 0.4008, simulated 0.3999
  variance / least variance: 1.0000
  95% factor in life, known scatter: 2.194
equal division 32/32: standard error 0.4131, simulated 0.4134
  variance / least variance: 1.0625
  95% factor in life, known scatter: 2.247
reversed division 24/40: standard error 0.4511, simulated 0.4494
  variance / least variance: 1.2667
  95% factor in life, known scatter: 2.421
samples for same variance, equal division: 68.0
simulated experiments per division: 40000
simulated coverage of 95% interval: 0.9504
-- low quantile, larger area, large-sample maximum likelihood --
failed fraction: 1e-03; area ratio: 100
reduced quantile z: -11.512; life: 14.05 years
location part, shape part of N*var*shape^2: 16.000, 86.599
standard error of ln life, best division: 0.7913
standard error of ln life, equal division: 0.7952
-- lower-field test stopped early, large-sample variances --
stop time: 300 h; expected failed fraction: 0.7948
best lower-field share, shape known: 0.6515
best share, shape unknown, mean log life: 0.6515
  variance ratio if simple rule is kept: 1.0030
best share, shape unknown, low quantile: 0.4292
  variance ratio if simple rule is kept: 1.0363
-- line-spacing variation --
relative spacing deviation: 3.0 %
added scatter, lower and upper: 0.542, 0.813
total scatter, lower and upper: 0.968, 1.142
best lower-field share: 0.5855
  variance ratio if simple rule is kept: 1.0067
-- square-root field law through both test points --
ln life at use, minus linear-law value: 6.523
same difference / least-squares standard error: 16.3
best lower-field share: 0.5918; best number: 38
  variance ratio if simple rule is kept: 1.0047
-- use temperature --
test, use temperature: 398, 378 K
activation energy: 0.7 eV
gain in ln life at use temperature: 1.080
finished without a failed check
```
